Why flat graphene forbids processes with an odd number of flexural phonons

**Q:** You claim that no phonon process in flat graphene can involve an odd total number of flexural phonons. Which phonons do you count, and what sheet do you have in mind?

**A:** A flexural phonon is a quantum of motion perpendicular to the sheet, so I count both the acoustic branch ZA and the optical branch ZO. The total F includes those absorbed and those emitted. The sheet is one atom thick, its equilibrium positions all lie in the plane z = 0, and its surroundings are the same above and below. The nuclei move on the electronic ground-state energy surface V, which I assume smooth enough near the flat geometry for the derivatives I take. The flat sheet must also be stable, or it would have no ordinary phonons. I use atomic units in the algebra, so ħ = 1.

**Q:** A symmetric equilibrium does not make the energy of a distorted sheet symmetric. Once the atoms have moved, the mirror is gone.

**A:** The distorted sheet need not be symmetric. I need only that it and its mirror image have equal energies. Let u denote all in-plane nuclear displacements and z all perpendicular ones. For fixed nuclei the electronic Hamiltonian contains kinetic energies, Coulomb terms and perhaps an external potential that is even in z. Let S reverse the z coordinate of every electron. Kinetic energies and electron-electron distances are unchanged. The distance from an electron at height ζ to a nucleus at height z_i depends on (ζ − z_i)², which becomes (−ζ − z_i)² = (ζ + z_i)². That is the distance to a nucleus at −z_i. Therefore

S H_el(u,z) S⁻¹ = H_el(u,−z).

S is unitary, so the two Hamiltonians have the same ground-state energy. The nuclear repulsion, and the energy of the nuclei in any such even external potential, are also unchanged when all z_i are reversed. Hence

V(u,z) = V(u,−z).   (1)

**Q:** Can you show me this on an electronic energy surface that was not written down to be even?

**A:** Take benzene, a flat carbon ring, in the Hartree-Fock approximation with the minimal STO-3G basis. This level leaves out electron correlation and has a crude basis, but it respects the mirror. Raise the hydrogens by 0.2 Å relative to the ring, add random displacements of up to 0.05 Å per coordinate, and compute the energy before and after reversing every z. The two energies agree to the printed precision. In a perpendicular field of 0.5 V/Å they differ by 0.072 eV. That field is 5 V/nm, several times the roughly 1 V/nm at which a gate oxide such as SiO₂ breaks down; it is chosen only to make the effect plain, and the difference falls in proportion at weaker fields. If the field is reversed along with the atoms, they agree again.

The size of the difference has a simple reading. Since E(−z,𝓔) = E(z,−𝓔) for field 𝓔, and E = E₀ − μ𝓔 + … with μ the perpendicular dipole moment,

|E(z,𝓔) − E(−z,𝓔)| = |E(z,𝓔) − E(z,−𝓔)| ≈ 2|μ|𝓔.

To leading order in the field, |μ| ≈ 0.072/(2 × 0.5) = 0.072 eÅ for this distortion. This size belongs to the minimal basis and should not be read as a converged value. The mirror equality does not depend on it. The field breaks the mirror by coupling to a dipole that is odd in z.

**Q:** Granted. How does equation (1) reach the anharmonic force constants?

**A:** Differentiate it m times with respect to in-plane displacements and F times with respect to perpendicular ones. Each z derivative of the right side brings a factor −1:

(∂_u)^m (∂_z)^F V at (u,z) = (−1)^F × [the same derivative of V at (u,−z)].

At z = 0 both sides refer to the same point. Calling the derivative there Φ, we get

Φ = (−1)^F Φ,

and so Φ = 0 for odd F. The order m + F is arbitrary. The derivatives may belong to different atoms, because the mirror sends every atom of the flat sheet to itself and no labels are exchanged. The case m = 0, F = 1 says that no atom feels a perpendicular force. Since u was also arbitrary, an in-plane strain that leaves the sheet flat and stable does no harm.

**Q:** Those are Cartesian derivatives. A phonon could mix in-plane and perpendicular motion.

**A:** At second order, F = 1 gives Φ_xz = Φ_yz = 0 for every pair of atoms. With two atoms per cell, the 6 × 6 dynamical matrix splits into a 4 × 4 in-plane block and a 2 × 2 flexural block. Masses only multiply its entries by 1/√(M_s M_s′), so zeros stay zeros and isotopes do not mix the blocks. If an in-plane and a flexural mode happen to be degenerate, one could form mixtures, but one may equally choose the unmixed modes, and I do.

For a crystal of N cells, with R the equilibrium position of an atom of sublattice s, write its displacement along Cartesian direction α as

N^(−1/2) Σ_qν w_sα(qν) e^(iq·R) (a_qν + a†_−qν),   w_sα = e_sα/√(2M_s ω_qν).

Here e is the normalized mode vector, with e(−q) = e(q)*, and uniform translations are left out. Insert this in the n-th order term of the Taylor series. Each displacement brings N^(−1/2), and the sum over equivalent cells brings N when the wavevectors add to a reciprocal-lattice vector, zero otherwise. So

V_n = (1/n!) N^(1−n/2) Σ g_n Π_j (a_j + a†_−j),

where the sum runs over allowed wavevectors and all branches. The coupling g_n is the n-th derivative of the energy per cell along the n patterns w e^(iq·R). If F of the patterns are flexural, every force constant in g_n has F perpendicular indices. Thus g_n = 0 for odd F. Each factor a + a† can absorb or emit, which is why F counts both.

**Q:** How much does this remove? Perhaps only a few exotic terms.

**A:** For fixed wavevectors there are 6^n ordered branch assignments. Choosing which F of the n places are flexural gives

allowed = Σ_(F even) C(n,F) 4^(n−F) 2^F = ½[(4+2)^n + (4−2)^n] = ½(6^n + 2^n).

The second power in the bracket cancels the odd terms of the first. For n = 3 this is 64 + 48 = 112 out of 216. The allowed cubic vertices have three in-plane phonons, or one in-plane and two flexural. A vertex with three flexural phonons is forbidden, and so is one with a single flexural phonon. The allowed fraction, ½(1 + 3^(−n)), tends to one half at high order.

**Q:** That counts what symmetry permits. Are the permitted couplings really there?

**A:** That depends on the energy surface, so here is a model: a honeycomb sheet of carbon-12 mass with bond length a = 1.4 Å. The energy of site i with neighbours j is

E_i = ½ Σ_j D[1 − e^(−α(r_ij − r₀))]² + ½K Σ_(j<l) (cos θ_jl − c₀)² + ½k(χ_i − χ₀)².

The parameters are D = 5 eV, α = 2 Å⁻¹, K = 4 eV and k = 2.5 eV. The quantity χ = n₁·(n₂×n₃), built from the three unit bond vectors, measures how far a site is from planar. For the flat sheet r₀ = a, c₀ = −½ and χ₀ = 0.

I took three, four and five wavevectors of no special direction, each set adding to zero, and obtained the couplings by automatic differentiation, which has no finite-step error. The numbers clearly above rounding error are 112 of 216, 656 of 1296 and 3904 of 7776, the values of ½(6^n + 2^n). At third order the largest permitted coupling is 1.4 × 10⁻² eV and the largest forbidden one about 10⁻¹⁷ eV, which is rounding. Giving the sublattices masses of 12 and 13 u again leaves 112 nonzero cubic couplings.

**Q:** Does this model even have sensible flexural phonons?

**A:** Its flexural spectrum can be found by hand. To first order in z, each bond contributes its slope (z_j − z_i)/a times the area √3/2 spanned by the other two unit vectors:

χ_i = (√3/2a) Σ_j (z_j − z_i).

Bond lengths and angles change only at order z², so their squared penalties start at z⁴. The harmonic flexural energy is therefore

½(3k/4a²) Σ_i [Σ_j (z_j − z_i)]².

For a Bloch wave the inner bracket acts on the two sublattices as a matrix with −3 on the diagonal and f, f* off it, where f = Σ_j e^(iq·δ_j) and δ_j are the bond vectors. Its eigenvalues are −3 ± |f|. The energy contains their squares, so

ω = ω₀(3 ∓ |f|),   ω₀ = √(3k/4a²M) = 0.01825 eV,

with the upper sign for ZA. At small q, |f|² = 9 − Σ(q·Δ)² + …, where the three differences Δ of bond vectors have length √3a and directions 60° apart. The sum is (3/2)(3a²)q² = (9/2)a²q², which gives |f| ≈ 3 − ¾a²q². Thus ZA starts as ¾ω₀a²q², the quadratic bending law, and ZO starts at 6ω₀ = 0.1095 eV.

**Q:** Perhaps your forbidden processes could not conserve energy anyway. Then the mirror would have nothing to do.

**A:** Take a parent phonon with q = (0.3, 0.1) Å⁻¹ and children with wavevectors q/2 ± t(−0.6, 0.8), which conserve momentum for any t. A numerical root search then finds a t that conserves energy.

For the upper in-plane acoustic branch decaying into two ZA phonons, t = 0.862 Å⁻¹ and

0.0372 = 0.0167 + 0.0205 eV.

Here F = 2, and |g₃| = 1.8 × 10⁻³ eV.

For ZO decaying into one phonon from each in-plane acoustic branch, t = 0.575 Å⁻¹ and

0.1069 = 0.0332 + 0.0737 eV.

The small-q formula accounts for the parent energy: ¾a²q² = 0.75 × 1.96 × 0.10 = 0.147, and 0.01825 × (6 − 0.147) = 0.1068 eV. Energy and momentum permit this decay, but F = 1 and the computed coupling is 10⁻¹⁸ eV, again rounding. The mirror forbids it.

**Q:** You have killed single vertices. Two permitted vertices joined by a virtual phonon might still produce a forbidden process.

**A:** Look first at one joining. The two vertices have even flexural numbers F₁ and F₂. An internal flexural line uses one leg at each vertex, so the external number is F₁ + F₂ − 2 × (internal flexural lines), which is even.

The general argument needs no diagrams. Let P = (−1)^N_flex, where N_flex is the number of flexural phonons. A flexural a or a† changes N_flex by one, so P reverses its sign, while in-plane operators are unchanged. Hence P reverses z and its momentum p_z and leaves u and p_u alone. Kinetic energy is quadratic in momentum and V obeys (1), so PHP = H. The harmonic part H₀ is also invariant, and so is V_anh = H − H₀. The transition operator

T(E) = V_anh + V_anh (E − H + i0)⁻¹ V_anh

contains all virtual steps through the full H, and it satisfies PTP = T. For phonon-number states with parities P_i and P_f,

⟨f|T|i⟩ = ⟨f|PTP|i⟩ = P_f P_i ⟨f|T|i⟩.

The amplitude vanishes when P_f P_i = −1. If A flexural phonons are absorbed and B emitted, N_flex changes by B − A = (A + B) − 2A, which has the parity of F = A + B. Odd F is therefore forbidden for the full amplitude. The same steps apply to e^(−iHt).

**Q:** I would trust that more if I saw a case where the potential was never expanded.

**A:** Let the two sublattices of the model move rigidly against each other, with relative displacement x along a bond and z perpendicular, and freeze everything else. For one cell the reduced mass is M/2, so H = (p_x² + p_z²)/M + W(x,z), with W the full energy per cell. I diagonalized H in a finite oscillator basis, with the integrals of W done by Gauss-Hermite quadrature. If |k⟩ are its eigenstates, then

⟨f|e^(−iHt)|i⟩ = Σ_k ⟨f|k⟩⟨k|i⟩ e^(−iE_k t).

In the long-time average of the squared modulus the cross terms between different energies drop out, leaving Σ_k |⟨f|k⟩|²|⟨k|i⟩|² for nondegenerate levels.

From two flexural quanta to two in-plane quanta this probability is 2.4 × 10⁻⁵. From one flexural quantum to two in-plane quanta it is 10⁻³¹, which is zero within rounding. The quanta are 0.1095 eV (flexural) and 0.2267 eV (in-plane), so the harmonic energies miss each other by 0.4534 − 0.2190 = 0.2344 eV in the first case and 0.4534 − 0.1095 = 0.3439 eV in the second. These are off-resonant mixing probabilities in a two-mode model, not decay rates.

**Q:** Real sheets ripple. Does that not destroy the whole argument?

**A:** A static ripple does; thermal vibration about a flat equilibrium does not. The vibration consists of the phonons already in H, and the thermal operator e^(−H/(k_B T)), with k_B Boltzmann's constant and T here the temperature, commutes with P. A static profile z₀ changes the point of expansion. Put z = z₀ + ζ in the quartic term ¼Φ_uuzz uuzz, with atom sums understood. The cross term is

¼Φ_uuzz uu(2z₀ζ) = ½Φ_uuzz uu z₀ζ,

a cubic vertex with one flexural displacement ζ, proportional to z₀.

For a controlled case, raise sublattice A above B by h and reset r₀, c₀ and χ₀ so that this buckled sheet is unstressed. The mirror turns h into −h, so V_h(u,z) = V_−h(u,−z). An odd-F force constant then satisfies Φ(h) = −Φ(−h): it starts linearly in h, with a cubic correction. At the three wavevectors used for the cubic count, the root-sum-square of all odd-F Cartesian derivatives is 53.7 eV/Å³ at h = 0.025 Å and 107.1 eV/Å³ at 0.05 Å. Their ratio is 1.996, close to the linear value 2.

At h = 0.05 Å all 216 cubic couplings are nonzero. "Flexural" now means mainly perpendicular, since the modes mix. The coupling for the ZO decay, at the same wavevectors, becomes 3.3 × 10⁻⁶ eV. That is about 550 times smaller than the coupling of the permitted decay in the flat sheet. So losing a prohibition need not make a given process strong. This is one process at one set of wavevectors, however, and it does not tell how strong the other opened channels are. The energies have also shifted, so this is a coupling and not a rate. In the two-mode problem, the one-flexural-quantum probability rises to 1.7 × 10⁻⁵.

**Q:** Where else would you refuse to use the rule?

**A:** On a one-sided substrate. If it adds a potential v(z) to each atom, its cubic term v‴(0)z³/6 couples three flexural phonons.

A bilayer with atoms directly above one another does have a mirror plane midway between the layers, but that mirror exchanges the layers: z₁ → −z₂ and z₂ → −z₁. Then z₁ + z₂ is odd, while z₁ − z₂, the breathing motion, is even. In-plane motion changes too, since u₁ − u₂ is odd. One must count mirror-odd phonons there, not perpendicular ones.

If electrons are excited during the process, the conserved quantity is the product of electronic and phonon parity, so phonon parity alone may change.

**Q:** And in the flat sheet, does the rule protect flexural phonons from decay, and hence the heat they carry?

**A:** Not by itself. It conserves the parity of their number, not the number. One in-plane phonon may become two flexural ones, and a flexural phonon may emit an in-plane phonon and remain flexural, if energy and momentum allow. What the rule removes at cubic order is every process among three flexural phonons and every process among one flexural and two in-plane phonons, whichever of them are absorbed or emitted. A thermal conductivity also requires the sizes of the surviving couplings, the phase space and the populations, which symmetry does not supply.
